# What makes the band gap of multilayer MoS2 indirect?: verification in Python

```python
"""Which band-edge shifts make multilayer 2H-MoS2 indirect?

Result under test: interlayer coupling of the K edges alone keeps the gap
direct; the crossover needs the Gamma valence edge to rise above K or the
Q conduction edge to fall below K. For N layers an edge moves outward by
    S(N) = sqrt((lam/2)^2 + (2 t cos(pi/(N+1)))^2) - lam/2,
t = coupling of adjacent layers, lam = spin splitting, whose sign alternates
from layer to layer. Energies in eV, zero at the monolayer K valence edge.
The parameters are round model values, not a first-principles result.
A separate bond model (lengths in nm) tests the symmetry rules at K.
"""
import numpy as np
from scipy.optimize import brentq

# name: (monolayer energy, spin splitting, layer coupling, +1 valence/-1 conduction)
EDGES = {
    "Kv": (0.00, 0.15, 0.05, +1),
    "Gamma": (-0.10, 0.00, 0.30, +1),
    "Kc": (1.90, 0.00, 0.00, -1),
    "Q": (2.10, 0.08, 0.20, -1),
}


def layer_matrix(n_layers, lam, t, spin):
    stagger = spin * 0.5 * lam * (-1.0) ** np.arange(n_layers)
    neighbours = np.eye(n_layers, k=1) + np.eye(n_layers, k=-1)
    return np.diag(stagger) + t * neighbours


def diagonalised_shift(n_layers, lam, t, side):
    """Outward shift of the edge, from eigenvalues of both spin blocks."""
    levels = np.concatenate([np.linalg.eigvalsh(layer_matrix(n_layers, lam, t, s))
                             for s in (1, -1)])
    extreme = levels.max() if side > 0 else -levels.min()
    return extreme - 0.5 * lam


def formula_shift(cosine, lam, t):
    return np.sqrt((0.5 * lam) ** 2 + (2 * t * cosine) ** 2) - 0.5 * lam


def edge_energies(n_layers, active=("Kv", "Gamma", "Kc", "Q"), changed=None):
    changed = changed or {}
    result = {}
    for name, (energy, lam, t, side) in EDGES.items():
        coupling = changed.get(name, t) if name in active else 0.0
        result[name] = energy + side * diagonalised_shift(n_layers, lam, coupling, side)
    return result


def extrema(e):
    top = "Gamma" if e["Gamma"] > e["Kv"] else "Kv"
    bottom = "Q" if e["Q"] < e["Kc"] else "Kc"
    return top, bottom, e[bottom] - e[top]


def is_direct(e):
    return extrema(e)[:2] == ("Kv", "Kc")


# ---- closed shift formula against diagonalisation
for name, (energy, lam, t, side) in EDGES.items():
    for n in range(1, 10):
        closed = formula_shift(np.cos(np.pi / (n + 1)), lam, t)
        assert abs(closed - diagonalised_shift(n, lam, t, side)) < 1e-12

# ---- bulk limit against the two-layer periodic cell scanned over kz
bulk = {}
for name, (energy, lam, t, side) in EDGES.items():
    levels = []
    for phase in np.linspace(-np.pi, np.pi, 201):
        hop = t * (1 + np.exp(-1j * phase))
        cell = np.array([[lam / 2, hop], [np.conj(hop), -lam / 2]])
        levels.extend(np.linalg.eigvalsh(cell))
    scanned = (max(levels) if side > 0 else -min(levels)) - lam / 2
    assert abs(scanned - formula_shift(1.0, lam, t)) < 1e-10
    bulk[name] = energy + side * scanned

# ---- arbitrary K coupling without on-site shifts never makes the gap indirect
rng = np.random.default_rng(4)
for trial in range(300):
    n = int(rng.integers(2, 7))
    trial_edges = {"Gamma": EDGES["Gamma"][0], "Q": EDGES["Q"][0]}
    for name in ("Kv", "Kc"):
        energy, lam, _, side = EDGES[name]
        raw = rng.normal(size=(n, n)) + 1j * rng.normal(size=(n, n))
        coupling = 0.1 * (raw + raw.conj().T)
        np.fill_diagonal(coupling, 0.0)
        levels = np.linalg.eigvalsh(layer_matrix(n, lam, 0.0, side) + coupling)
        shift = (levels[-1] if side > 0 else -levels[0]) - lam / 2
        trial_edges[name] = energy + side * shift
    assert is_direct(trial_edges)
    assert extrema(trial_edges)[2] <= EDGES["Kc"][0] + 1e-12

# ---- switching couplings on separately
SWITCHES = {"K only": ("Kv", "Kc"), "Gamma only": ("Gamma",),
            "Q only": ("Q",), "all": ("Kv", "Gamma", "Kc", "Q")}
assert is_direct(edge_energies(1))
assert all(is_direct(edge_energies(n, SWITCHES["K only"])) for n in range(2, 13))
assert not is_direct(edge_energies(2, SWITCHES["Gamma only"]))
assert is_direct(edge_energies(2, SWITCHES["Q only"]))
assert not is_direct(edge_energies(3, SWITCHES["Q only"]))

# ---- bilayer thresholds: root of diagonalised edges against closed formulas
offset_v = EDGES["Kv"][0] - EDGES["Gamma"][0]
offset_c = EDGES["Q"][0] - EDGES["Kc"][0]
lam_k, t_k = EDGES["Kv"][1:3]
lam_q = EDGES["Q"][1]


def gamma_threshold(k_coupling):
    def difference(t):
        e = edge_energies(2, changed={"Gamma": t, "Kv": k_coupling})
        return e["Gamma"] - e["Kv"]
    return brentq(difference, 0.0, 1.0, xtol=1e-13)


def q_difference(t):
    e = edge_energies(2, changed={"Q": t})
    return e["Q"] - e["Kc"]


t_gamma_star = gamma_threshold(t_k)
t_gamma_star_no_k = gamma_threshold(0.0)
t_q_star = brentq(q_difference, 0.0, 1.0, xtol=1e-13)
assert abs(t_gamma_star - (offset_v + np.hypot(lam_k / 2, t_k) - lam_k / 2)) < 1e-10
assert abs(t_q_star - np.sqrt(offset_c * (offset_c + lam_q))) < 1e-10
assert gamma_threshold(2 * t_k) > t_gamma_star > t_gamma_star_no_k

# ---- bond model: real-space sums for two adjacent layers in 2H stacking
# Lower layer: Mo at 0, S at tau. Upper layer: Mo at tau, S at 0.
LATTICE = 0.32          # in-plane lattice constant
MO_S_HEIGHT = 0.16      # height of S above its Mo plane
S_S_HEIGHT = 0.30       # vertical distance of facing S planes
DECAY = 0.05            # decay length of all bond strengths
PI_RATIO = -0.20        # V_pi / V_sigma for the S-S bonds
a1 = LATTICE * np.array([1.0, 0.0])
a2 = LATTICE * np.array([0.5, np.sqrt(3) / 2])
tau = (a1 + a2) / 3
CELLS = np.array([i * a1 + j * a2 for i in range(-12, 13) for j in range(-12, 13)])
K_POINT = np.array([4 * np.pi / (3 * LATTICE), 0.0])
POINTS = {"Gamma": 0 * K_POINT, "Q": 0.5 * K_POINT, "K": K_POINT}


def bonds(k, offset, height, reference):
    """Unit bond vectors and Bloch-weighted strengths."""
    flat = CELLS + offset
    vectors = np.column_stack([flat, np.full(len(flat), height)])
    length = np.linalg.norm(vectors, axis=1)
    weight = np.exp(1j * flat @ k - (length - reference) / DECAY)
    return vectors / length[:, None], weight


def sulphur_sum(k):
    reference = np.hypot(np.linalg.norm(tau), S_S_HEIGHT)
    n, w = bonds(k, -tau, S_S_HEIGHT, reference)
    sigma = np.einsum("b,bi,bj->ij", w, n, n)
    return sigma + PI_RATIO * (w.sum() * np.eye(3) - sigma)


def mo_s_sum(k, m, offset, height):
    """Sigma coupling of the Mo d orbital with angular number m to S px, py, pz."""
    reference = np.hypot(np.linalg.norm(tau), MO_S_HEIGHT)
    n, w = bonds(k, offset, height, reference)
    if m == 0:
        d_orbital = (3 * n[:, 2] ** 2 - 1) / 2
    else:
        d_orbital = np.sqrt(3 / 8) * (n[:, 0] + 1j * np.sign(m) * n[:, 1]) ** 2
    return (w * d_orbital.conj()) @ n


def layer_link(k, m_lower, m_upper):
    """S-S link between the normalised S parts of two layer states."""
    lower = mo_s_sum(k, m_lower, tau, MO_S_HEIGHT)
    upper = mo_s_sum(k, m_upper, -tau, -MO_S_HEIGHT)
    value = lower @ sulphur_sum(k) @ upper.conj()
    return abs(value) / (np.linalg.norm(lower) * np.linalg.norm(upper))


pz_link = {name: abs(sulphur_sum(k)[2, 2]) for name, k in POINTS.items()}
assert pz_link["K"] < 1e-10 * pz_link["Gamma"]
# Nearest bonds alone give 2/3; more distant bonds change it by a few per cent.
assert abs(pz_link["Q"] / pz_link["Gamma"] - 2 / 3) < 0.05

conduction_link = layer_link(K_POINT, 0, 0)
assert conduction_link < 1e-10 * pz_link["Gamma"]

# The upper layer is turned by 180 degrees, so its valence state has -m.
valence_link = None
for m in (2, -2):
    part = np.abs(mo_s_sum(K_POINT, m, tau, MO_S_HEIGHT))
    link = layer_link(K_POINT, m, -m)
    if part[2] < 1e-10 * part.max():      # in-plane S p: the valence edge
        assert valence_link is None
        valence_link = link
    else:                                # S pz partner: not the valence edge
        assert link < 1e-10 * pz_link["Gamma"]
assert valence_link is not None
assert 0.01 < valence_link / pz_link["Gamma"] < 0.5

# ---- printed results
print("MODEL INPUTS (eV): monolayer edge, spin splitting, layer coupling")
for name, (energy, lam, t, side) in EDGES.items():
    print(f"  {name:5s} {energy:6.2f} {lam:6.2f} {t:6.2f}")
print(f"Monolayer offsets: K-Gamma valence {offset_v:.2f} eV, "
      f"Q-K conduction {offset_c:.2f} eV")
print("EDGES AND GAPS (eV): layers, Kv, Gamma, Kc, Q, K gap, gap, extrema")
for label, e in [(str(n), edge_energies(n)) for n in range(1, 5)] + [("bulk", bulk)]:
    top, bottom, gap = extrema(e)
    print(f"  {label:4s} {e['Kv']:7.4f} {e['Gamma']:7.4f} {e['Kc']:7.4f} "
          f"{e['Q']:7.4f} {e['Kc'] - e['Kv']:7.4f} {gap:7.4f} {top}->{bottom}")
print("SWITCHING TEST: couplings kept, layers, gap (eV), extrema")
for label, active in SWITCHES.items():
    for n in (2, 3):
        top, bottom, gap = extrema(edge_energies(n, active))
        print(f"  {label:10s} {n} {gap:7.4f} {top}->{bottom}")
print(f"Bilayer threshold t_Gamma*, K coupling on:  {t_gamma_star:.4f} eV")
print(f"Bilayer threshold t_Gamma*, K coupling off: {t_gamma_star_no_k:.4f} eV")
print(f"Bilayer threshold t_Q*:                     {t_q_star:.4f} eV")
print(f"BOND MODEL: lattice constant {LATTICE:.2f} nm, Mo-S height "
      f"{MO_S_HEIGHT:.2f} nm,")
print(f"  S-S height {S_S_HEIGHT:.2f} nm, decay {DECAY:.2f} nm, "
      f"V_pi/V_sigma {PI_RATIO:.2f}")
print("S-S links relative to pz-pz at Gamma (dimensionless):")
print(f"  pz-pz at Q          {pz_link['Q'] / pz_link['Gamma']:.3f}")
print(f"  pz-pz at K          {pz_link['K'] / pz_link['Gamma']:.3f}")
print(f"  K valence states    {valence_link / pz_link['Gamma']:.3f}")
print(f"  K conduction states {conduction_link / pz_link['Gamma']:.3f}")
print("all tests passed")
```

It prints:

```
MODEL INPUTS (eV): monolayer edge, spin splitting, layer coupling
  Kv      0.00   0.15   0.05
  Gamma  -0.10   0.00   0.30
  Kc      1.90   0.00   0.00
  Q       2.10   0.08   0.20
Monolayer offsets: K-Gamma valence 0.10 eV, Q-K conduction 0.20 eV
EDGES AND GAPS (eV): layers, Kv, Gamma, Kc, Q, K gap, gap, extrema
  1     0.0000 -0.1000  1.9000  2.1000  1.9000  1.9000 Kv->Kc
  2     0.0151  0.2000  1.9000  1.9360  1.8849  1.7000 Gamma->Kc
  3     0.0281  0.3243  1.9000  1.8543  1.8719  1.5301 Gamma->Q
  4     0.0353  0.3854  1.9000  1.8139  1.8647  1.4285 Gamma->Q
  bulk  0.0500  0.5000  1.9000  1.7380  1.8500  1.2380 Gamma->Q
SWITCHING TEST: couplings kept, layers, gap (eV), extrema
  K only     2  1.8849 Kv->Kc
  K only     3  1.8719 Kv->Kc
  Gamma only 2  1.7000 Gamma->Kc
  Gamma only 3  1.5757 Gamma->Kc
  Q only     2  1.9000 Kv->Kc
  Q only     3  1.8543 Kv->Q
  all        2  1.7000 Gamma->Kc
  all        3  1.5301 Gamma->Q
Bilayer threshold t_Gamma*, K coupling on:  0.1151 eV
Bilayer threshold t_Gamma*, K coupling off: 0.1000 eV
Bilayer threshold t_Q*:                     0.2366 eV
BOND MODEL: lattice constant 0.32 nm, Mo-S height 0.16 nm,
  S-S height 0.30 nm, decay 0.05 nm, V_pi/V_sigma -0.20
S-S links relative to pz-pz at Gamma (dimensionless):
  pz-pz at Q          0.640
  pz-pz at K          0.000
  K valence states    0.267
  K conduction states 0.000
all tests passed
```
